# Does umklapp scattering make every half-filled lattice wire resistive?: a program that tests the result

```python
"""
Result under test: for spinless fermions on a chain at half filling with
nearest-neighbour repulsion V equal to the hopping t (XXZ anisotropy 1/2),
a quasilocal charge Q keeps at least 9/16 of the infinite-temperature
current correlation alive in the long-chain limit, so the Drude weight D
obeys D/beta >= 9/32 as beta -> 0.

Units: t = hbar = lattice constant = charge = 1.
H = sum (s+ s- + s- s+) + (V/4) sum sz sz + (V2/4) sum sz sz (second neighbours)
J = i sum (s+_j s-_{j+1} - s-_j s+_{j+1})     particle current
Q = i (Z - Z^dagger), Z = matrix-product operator with auxiliary states L,1,2,R
<A,B> = trace(A^dagger B) / dimension          infinite-temperature product
"""
import numpy as np
import scipy.sparse as sp

ID = np.eye(2)
SP = np.array([[0.0, 1.0], [0.0, 0.0]])
SM = SP.T
SZ = np.diag([1.0, -1.0])


def inner(a, b, rows=None):
    """Infinite-temperature product, optionally within one filling sector."""
    if rows is not None:
        a, b = a[rows], b[rows]
    return np.vdot(a, b) / a.shape[0]


def place(n, ops):
    """Dense operator on n sites; ops maps a site to a 2x2 matrix."""
    out = sp.identity(1, format="csr")
    for j in range(n):
        out = sp.kron(out, sp.csr_matrix(ops.get(j, ID)), format="csr")
    return out.toarray()


# ---- one umklapp event, computed from two-particle wave functions ----
ring_sites = 12
delta_in, delta_out = np.pi / 6, np.pi / 3
k_in = np.array([-np.pi / 2 - delta_in, -np.pi / 2 + delta_in])
k_out = np.array([np.pi / 2 - delta_out, np.pi / 2 + delta_out])
x1, x2 = np.meshgrid(np.arange(ring_sites), np.arange(ring_sites), indexing="ij")


def pair_wave(k):
    direct = np.exp(1j * (k[0] * x1 + k[1] * x2))
    swapped = np.exp(1j * (k[1] * x1 + k[0] * x2))
    return (direct - swapped) / (np.sqrt(2) * ring_sites)


neighbours = np.isin((x1 - x2) % ring_sites, [1, ring_sites - 1])
umklapp = abs(np.sum(pair_wave(k_out).conj() * neighbours * pair_wave(k_in)))
umklapp_formula = 4 / ring_sites * abs(np.sin(delta_in) * np.sin(delta_out))
energy_in, energy_out = 2 * np.cos(k_in).sum(), 2 * np.cos(k_out).sum()
current_in, current_out = -2 * np.sin(k_in).sum(), -2 * np.sin(k_out).sum()
assert abs(umklapp - umklapp_formula) < 1e-12 and umklapp > 0.01
assert abs(energy_in - energy_out) < 1e-12
assert current_in * current_out < 0

# ---- local matrices of the charge; auxiliary order L, 1, 2, R ----
root = np.sqrt(3) / 2
LAX = np.zeros((4, 4, 2, 2))
LAX[0, 0] = LAX[3, 3] = ID
LAX[0, 1], LAX[1, 3] = SP, SM
LAX[1, 1], LAX[2, 2] = ID / 2, -ID / 2
LAX[1, 2], LAX[2, 1] = root * SP, -root * SM
BND = np.zeros((4, 4, 2, 2))
BND[1, 1] = BND[2, 2] = 1.5 * SZ
BND[0, 3] = -SZ


def aux_product(a, b):
    out = np.zeros((4, 4, 4, 4))
    for i in range(4):
        for j in range(4):
            out[i, j] = sum(np.kron(a[i, k], b[k, j]) for k in range(4))
    return out


h_bond = 2 * (np.kron(SP, SM) + np.kron(SM, SP)) + 0.5 * np.kron(SZ, SZ)
two_site = aux_product(LAX, LAX)
local_left = h_bond @ two_site - two_site @ h_bond
local_right = aux_product(BND, LAX) - aux_product(LAX, BND)
local_error = np.max(np.abs(local_left - local_right))
assert local_error < 1e-12


def contract(n, start_row):
    """Row of operators after n sites, from the given auxiliary state."""
    row = {start_row: np.eye(1)}
    for _ in range(n):
        new = {}
        for a, op in row.items():
            for b in range(4):
                if np.any(LAX[a, b]):
                    new[b] = new.get(b, 0) + np.kron(op, LAX[a, b])
        row = new
    return row


def make_z(n):
    return contract(n, 0)[3]


def string_operator(r):
    """Part of Z that starts with s+ on site 1 and ends with s- on site r."""
    middle = contract(r - 2, 1)[1]
    return np.kron(np.kron(SP, middle), SM)


def open_hamiltonian(n, v=1.0, v2=0.0):
    ham = np.zeros((2**n, 2**n))
    for j in range(n - 1):
        ham += place(n, {j: SP, j + 1: SM}) + place(n, {j: SM, j + 1: SP})
        ham += v / 4 * place(n, {j: SZ, j + 1: SZ})
    if v2:
        for j in range(n - 2):
            ham += v2 / 4 * place(n, {j: SZ, j + 2: SZ})
    return ham


# ---- range of the charge ----
ranges = np.arange(2, 10)
string_norms = []
for r in ranges:
    q_r = string_operator(r)
    string_norms.append(inner(q_r, q_r))
string_norms = np.array(string_norms)
norm_formula = ((5 / 8) ** (ranges - 2.0) + (-1 / 8) ** (ranges - 2.0)) / 8
assert np.allclose(string_norms, norm_formula, atol=1e-13)
ratio = string_norms[-1] / string_norms[-2]
norm_sum = string_norms.sum() + string_norms[-1] * ratio / (1 - ratio)
# the geometric tail leaves out the small alternating part of the norms
assert abs(norm_sum - 4 / 9) < 1e-5

# ---- charge, current and leak on an open chain ----
n_open = 10
Z = make_z(n_open)
Q = 1j * (Z - Z.T)
H = open_hamiltonian(n_open)
hop = sum(place(n_open, {j: SP, j + 1: SM}) for j in range(n_open - 1))
J = 1j * (hop - hop.T)
leak = H @ Q - Q @ H
ends = place(n_open, {n_open - 1: SZ}) - place(n_open, {0: SZ})
leak_error = np.max(np.abs(leak - 1j * ends))
leak_norm = np.sqrt(inner(leak, leak).real)
assert leak_error < 1e-11 and abs(leak_norm - np.sqrt(2)) < 1e-11

# current definition: particles in the right half gain what crosses the cut
cut = 4
right_number = sum(place(n_open, {j: SZ / 2}) for j in range(cut + 1, n_open))
cut_hop = place(n_open, {cut: SP, cut + 1: SM})
cut_current = 1j * (cut_hop - cut_hop.T)
assert np.allclose(1j * (H @ right_number - right_number @ H), cut_current)

# particle-hole exchange reverses the order of the basis states
assert np.allclose(H[::-1, ::-1], H)
assert np.allclose(J[::-1, ::-1], -J)
assert np.allclose(Q[::-1, ::-1], -Q)

# the local energy current is even and cannot overlap with J
n_small = 6
bonds = []
for j in range(n_small - 1):
    pair = place(n_small, {j: SP, j + 1: SM})
    bonds.append(pair + pair.T + place(n_small, {j: SZ, j + 1: SZ}) / 4)
energy_current = sum(1j * (bonds[j] @ bonds[j + 1] - bonds[j + 1] @ bonds[j])
                     for j in range(n_small - 2))
hop_small = sum(place(n_small, {j: SP, j + 1: SM}) for j in range(n_small - 1))
J_small = 1j * (hop_small - hop_small.T)
energy_overlap = abs(inner(energy_current, J_small))
assert inner(energy_current, energy_current).real > 0.1
assert np.allclose(energy_current[::-1, ::-1], energy_current)
assert energy_overlap < 1e-12


def protected_fraction(rows=None):
    overlap = abs(inner(Q, J, rows)) ** 2
    return overlap / (inner(Q, Q, rows).real * inner(J, J, rows).real)


magnetization = np.diag(sum(place(n_open, {j: SZ}) for j in range(n_open)))
half_rows = np.where(np.abs(magnetization) < 1e-9)[0]
fraction_all = protected_fraction()
fraction_half = protected_fraction(half_rows)
j_norm2 = inner(J, J).real
q_norm2 = inner(Q, Q).real
overlap_per_bond = inner(Q, J).real / (n_open - 1)
assert abs(overlap_per_bond - 0.5) < 1e-12
assert abs(j_norm2 / (n_open - 1) - 0.5) < 1e-12

# limit of a long chain, from the summed string norms
q_density = 2 * norm_sum
fraction_limit = overlap_per_bond**2 / (q_density * 0.5)
plateau_bound = overlap_per_bond**2 / q_density
assert abs(fraction_limit - 9 / 16) < 2e-5
assert abs(plateau_bound - 9 / 32) < 1e-5

# finite-time inequality against exact evolution of the open chain
energies, vectors = np.linalg.eigh(H)
J_eig = vectors.T @ J @ vectors
Q_eig = vectors.T @ Q @ vectors
gaps = energies[:, None] - energies[None, :]
short_time = 1.0
J_mean = J_eig * np.sinc(gaps * short_time / (2 * np.pi)) \
    * np.exp(0.5j * gaps * short_time)
overlap_change = abs(inner(Q_eig, J_mean) - inner(Q_eig, J_eig))
change_limit = short_time / np.sqrt(2) * np.sqrt(j_norm2)
exact_short = inner(J_mean, J_mean).real / j_norm2
bound_short = (np.sqrt(fraction_all)
               - short_time / np.sqrt(2 * q_norm2)) ** 2
assert overlap_change <= change_limit
assert exact_short >= bound_short

long_sites, long_time = 10**6, 100.0
long_loss = long_time / np.sqrt(2 * q_density * long_sites)
long_bound = (np.sqrt(fraction_limit) - long_loss) ** 2


# ---- the same charge leaks in the bulk when the model is changed ----
def bulk_leak(n, v, v2):
    z = make_z(n)
    ham = open_hamiltonian(n, v, v2)
    q = 1j * (z - z.T)
    edge = 1j * (place(n, {n - 1: SZ}) - place(n, {0: SZ}))
    rest = ham @ q - q @ ham - edge
    return inner(rest, rest).real


leak_v = [bulk_leak(n, 1.2, 0.0) for n in (6, 9)]
leak_v2 = [bulk_leak(n, 1.0, 1.5) for n in (6, 9)]
assert leak_v[1] > 1.3 * leak_v[0] > 0
assert leak_v2[1] > 1.3 * leak_v2[0] > 0


# ---- exact diagonalization of half-filled spin rings, by crystal momentum ----
# a periodic spin ring with an even particle number (here 12 sites) is a
# fermion ring with antiperiodic, not periodic, boundary conditions
def ring_average(n, v2, times, beta=0.1):
    """Fractions |J averaged over time|^2 / |J|^2, and thermal change."""
    states = [s for s in range(2**n) if bin(s).count("1") == n // 2]
    index = {s: i for i, s in enumerate(states)}
    dim = len(states)
    diagonal = np.zeros(dim)
    row, col, cur = [], [], []
    for i, s in enumerate(states):
        for j in range(n):
            a, b = (s >> j) & 1, (s >> ((j + 1) % n)) & 1
            c = (s >> ((j + 2) % n)) & 1
            diagonal[i] += (a - 0.5) * (b - 0.5) + v2 * (a - 0.5) * (c - 0.5)
            if a != b:
                row.append(index[s ^ (1 << j) ^ (1 << ((j + 1) % n))])
                col.append(i)
                cur.append(1j if b else -1j)
    ham = sp.csr_matrix((np.ones(len(row)), (row, col)), (dim, dim))
    ham = ham + sp.diags(diagonal)
    flow = sp.csr_matrix((cur, (row, col)), (dim, dim))
    seen, orbits = set(), []
    for s in states:
        if s in seen:
            continue
        orbit, moved = [], s
        while moved not in orbit:
            orbit.append(moved)
            moved = ((moved << 1) & (2**n - 1)) | (moved >> (n - 1))
        seen.update(orbit)
        orbits.append([index[x] for x in orbit])
    kept, total = np.zeros(len(times)), 0.0
    warm, partition, counted = 0.0, 0.0, 0
    for m in range(n):
        r, c, val = [], [], []
        column = 0
        for orbit in orbits:
            p = len(orbit)
            if (m * p) % n:
                continue
            r.extend(orbit)
            c.extend([column] * p)
            val.extend(np.exp(-2j * np.pi * m * np.arange(p) / n) / np.sqrt(p))
            column += 1
        basis = sp.csr_matrix((val, (r, c)), (dim, column))
        adj = basis.conj().T
        e, u = np.linalg.eigh((adj @ ham @ basis).toarray())
        f = u.conj().T @ (adj @ flow @ basis).toarray() @ u
        weight = np.abs(f) ** 2
        gap = e[:, None] - e[None, :]
        total += weight.sum()
        counted += column
        for q, time in enumerate(times):
            part = weight * np.sinc(gap * time / (2 * np.pi)) ** 2
            kept[q] += part.sum()
        boltzmann = np.exp(-beta * e)
        warm += (boltzmann[:, None] * part).sum()
        partition += boltzmann.sum()
    assert counted == dim
    assert abs(total - np.sum(np.abs(flow.data) ** 2)) < 1e-7 * total
    thermal_change = (warm / partition) / (kept[-1] / dim) - 1
    return kept / total, thermal_change


windows = (10.0, 40.0)
sizes = (10, 12, 14)
pure = {n: ring_average(n, 0.0, windows) for n in sizes}
mixed = {n: ring_average(n, 1.5, windows) for n in sizes}
# thresholds are loose because these rings are far from infinite length
assert 0.45 < pure[14][0][1] < 1
assert pure[14][0][1] > 2 * mixed[14][0][1]
assert mixed[14][0][1] < 0.6 * mixed[14][0][0]
thermal_change = pure[14][1]
assert abs(thermal_change) < 0.1

beta_t = 0.1
print("Units: t = hbar = a = e = 1; V = 1")
print(f"umklapp ring sites: {ring_sites}")
print(f"umklapp delta in, out (deg): {np.degrees(delta_in):.0f}, "
      f"{np.degrees(delta_out):.0f}")
print(f"umklapp matrix element (t): {umklapp:.5f}")
print(f"pair energy before, after (t): {abs(energy_in):.3f}, "
      f"{abs(energy_out):.3f}")
print(f"pair current before, after (t/hbar): {current_in:.4f}, "
      f"{current_out:.4f}")
print(f"local identity, largest error: {local_error:.1e}")
for r, value in zip(ranges, string_norms):
    print(f"squared norm of strings of range {r}: {value:.6f}")
print(f"sum of string norms, all ranges: {norm_sum:.5f}")
print(f"open chain sites: {n_open}")
print(f"leak minus end terms, largest error (t): {leak_error:.1e}")
print(f"norm of [H,Q] (t): {leak_norm:.5f}")
print(f"energy-current overlap with J: {energy_overlap:.1e}")
print(f"overlap <Q,J> per bond (t/hbar): {overlap_per_bond:.5f}")
print(f"|Q|^2 on open chain: {q_norm2:.5f}")
print(f"overlap fraction of J with Q, 10 sites, all fillings: {fraction_all:.5f}")
print(f"overlap fraction of J with Q, 10 sites, half filled: {fraction_half:.5f}")
print(f"|Q|^2 per site, long chain: {q_density:.4f}")
print(f"protected fraction, long chain: {fraction_limit:.4f}")
print(f"bound on C_inf = D/beta, long chain: {plateau_bound:.4f}")
print(f"10 sites, time 1 hbar/t: exact fraction {exact_short:.4f}, "
      f"bound {bound_short:.4f}")
print(f"long example: sites {long_sites}, time {long_time:.0f} hbar/t")
print(f"long example: boundary loss in amplitude {long_loss:.4f}")
print(f"long example: guaranteed fraction {long_bound:.4f}")
print(f"beta t = {beta_t}: leading Drude bound (e^2 a t/hbar^2): "
      f"{beta_t * plateau_bound:.5f}")
print(f"thermal change of 14-site plateau at beta t = 0.1: "
      f"{100 * thermal_change:.2f} %")
print(f"bulk leak squared (t^2), V=1.2, 6 and 9 sites: "
      f"{leak_v[0]:.4f}, {leak_v[1]:.4f}")
print(f"bulk leak squared (t^2), V2=1.5, 6 and 9 sites: "
      f"{leak_v2[0]:.4f}, {leak_v2[1]:.4f}")
print("ring fractions for averaging times 10 and 40 hbar/t:")
for n in sizes:
    print(f"  {n} sites, V2=0:   {pure[n][0][0]:.4f}, {pure[n][0][1]:.4f}")
    print(f"  {n} sites, V2=1.5: {mixed[n][0][0]:.4f}, {mixed[n][0][1]:.4f}")
print("checks complete")
```

Printed output:

```
Units: t = hbar = a = e = 1; V = 1
umklapp ring sites: 12
umklapp delta in, out (deg): 30, 60
umklapp matrix element (t): 0.14434
pair energy before, after (t): 0.000, 0.000
pair current before, after (t/hbar): 3.4641, -2.0000
local identity, largest error: 2.2e-16
squared norm of strings of range 2: 0.250000
squared norm of strings of range 3: 0.062500
squared norm of strings of range 4: 0.050781
squared norm of strings of range 5: 0.030273
squared norm of strings of range 6: 0.019104
squared norm of strings of range 7: 0.011917
squared norm of strings of range 8: 0.007451
squared norm of strings of range 9: 0.004657
sum of string norms, all ranges: 0.44444
open chain sites: 10
leak minus end terms, largest error (t): 1.7e-16
norm of [H,Q] (t): 1.41421
energy-current overlap with J: 0.0e+00
overlap <Q,J> per bond (t/hbar): 0.50000
|Q|^2 on open chain: 6.92975
overlap fraction of J with Q, 10 sites, all fillings: 0.64937
overlap fraction of J with Q, 10 sites, half filled: 0.63072
|Q|^2 per site, long chain: 0.8889
protected fraction, long chain: 0.5625
bound on C_inf = D/beta, long chain: 0.2813
10 sites, time 1 hbar/t: exact fraction 0.9342, bound 0.2886
long example: sites 1000000, time 100 hbar/t
long example: boundary loss in amplitude 0.0750
long example: guaranteed fraction 0.4556
beta t = 0.1: leading Drude bound (e^2 a t/hbar^2): 0.02813
thermal change of 14-site plateau at beta t = 0.1: -1.39 %
bulk leak squared (t^2), V=1.2, 6 and 9 sites: 0.0588, 0.1223
bulk leak squared (t^2), V2=1.5, 6 and 9 sites: 4.6928, 9.9931
ring fractions for averaging times 10 and 40 hbar/t:
  10 sites, V2=0:   0.5893, 0.5220
  10 sites, V2=1.5: 0.2282, 0.0385
  12 sites, V2=0:   0.6153, 0.5574
  12 sites, V2=1.5: 0.2510, 0.0717
  14 sites, V2=0:   0.6223, 0.5737
  14 sites, V2=1.5: 0.2544, 0.0691
checks complete
```
